# Tunnelling through a rough interlayer: the effective thickness: test program

```python
# Result under test: for local transmission T(d) = exp(-2*kappa*d) and Gaussian
# thickness d (mean d0, standard deviation sigma), the area-averaged transmission
# equals that of a flat film of thickness d_eff = d0 - kappa*sigma**2.
# kappa: amplitude decay constant; beta = 2*kappa: transmission decay constant.
# Validity for real films (d >= 0): s = (d0 - beta*sigma**2)/sigma must be large.
# Lengths are in nm and energies in eV unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.special import digamma
from scipy.stats import norm, pearson3

# Rough typical inputs: metal / thin SiO2 / heavily doped n-type Si(100)
barrier, mass_ox = 3.1, 0.4
d0, sigma = 1.5, 0.15
temperature, bias = 300.0, 0.1
corr_length, contact_side = 10.0, 1000.0
mass_metal, energy_metal = 1.0, 10.0
mass_si, energy_si = 0.9, 0.026
eps_optical, atomic_step = 2.15, 0.3
rho_si_ohm_cm, breakdown_MV_cm = 2e-3, 10.0
gap_thickness, skew = 0.7, 0.3
si_lattice, valley_fraction = 0.543, 0.85


def wave_number(mass, energy):
    return np.sqrt(2*mass*const.m_e*energy*const.e)/const.hbar*1e-9


kappa = wave_number(mass_ox, barrier)
beta = 2*kappa


def average(func, mean, spread, clip=True, density=None):
    """Quadrature of func(d) over the thickness distribution."""
    d = np.linspace(mean - 14*spread, mean + 14*spread, 400001)
    weight = norm.pdf(d, mean, spread) if density is None else density(d)
    return trapezoid(func(np.maximum(d, 0) if clip else d)*weight, d)


def transmission(d):
    return np.exp(-beta*d)


def flat_equivalent(mean_transmission, decay=beta):
    return -np.log(mean_transmission)/decay


# Coherent transmission of the rectangular barrier from wave matching
def matched_transmission(d):
    d = np.atleast_1d(d)
    k1 = wave_number(mass_metal, energy_metal)
    k2 = wave_number(mass_si, energy_si)
    v1, v2, vb = 1j*k1/mass_metal, 1j*k2/mass_si, kappa/mass_ox
    decay = np.exp(-kappa*d)
    m = np.zeros((d.size, 4, 4), complex)
    rhs = np.zeros((d.size, 4, 1), complex)
    m[:, 0, 0], m[:, 0, 1], m[:, 0, 2] = -1, 1, decay
    m[:, 1, 0], m[:, 1, 1], m[:, 1, 2] = v1, -vb, vb*decay
    m[:, 2, 1], m[:, 2, 2], m[:, 2, 3] = decay, 1, -1
    m[:, 3, 1], m[:, 3, 2], m[:, 3, 3] = -vb*decay, vb, -v2
    rhs[:, 0, 0], rhs[:, 1, 0] = 1, v1
    t = np.linalg.solve(m, rhs)[:, 3, 0]
    return abs(t)**2*(k2/mass_si)/(k1/mass_metal)


t_pair = matched_transmission(np.array([1.0, 2.0]))
matched_slope = np.log(t_pair[0]/t_pair[1])
assert abs(matched_slope/beta - 1) < 1e-4
prefactor = matched_transmission(d0)[0]/transmission(d0)

# Main result, full Gaussian identity (also at large relative roughness)
shift = kappa*sigma**2
d_eff = d0 - shift
for mean, spread in [(d0, sigma), (1.0, 0.4), (0.5, 0.5)]:
    numeric = flat_equivalent(average(transmission, mean, spread, clip=False))
    assert abs(numeric - (mean - kappa*spread**2)) < 1e-7
mean_t = average(transmission, d0, sigma)
d_numeric = flat_equivalent(mean_t)
assert abs(d_numeric - d_eff) < 1e-7
enhancement = mean_t/transmission(d0)
assert abs(enhancement/np.exp(2*kappa**2*sigma**2) - 1) < 1e-6

# Where the current flows
d_star = average(lambda d: d*transmission(d), d0, sigma)/mean_t
assert abs(d_star - (d0 - beta*sigma**2)) < 1e-6
grid = np.linspace(0, d_star, 200001)
half = trapezoid(transmission(grid)*norm.pdf(grid, d0, sigma), grid)/mean_t
area_half = trapezoid(norm.pdf(grid, d0, sigma), grid)
assert abs(half - 0.5) < 1e-5
assert abs(area_half - norm.cdf(-beta*sigma)) < 1e-7
grid = np.linspace(0, gap_thickness, 100001)
thin_current = trapezoid(transmission(grid)*norm.pdf(grid, d0, sigma), grid)/mean_t


# Films with no negative thickness: closed form and error bound
def compare_clipped(decay, mean, spread):
    num = average(lambda d: np.exp(-decay*d), mean, spread)
    s = (mean - decay*spread**2)/spread
    gauss = np.exp(-decay*mean + decay**2*spread**2/2)
    closed = gauss*norm.cdf(s) + norm.cdf(-mean/spread)
    assert abs(num/closed - 1) < 1e-4
    formula = mean - decay*spread**2/2
    clipped = flat_equivalent(num, decay)
    assert -1e-7 < clipped - formula < -norm.logcdf(s)/decay + 1e-7
    return formula, clipped, s


table = [(w,) + compare_clipped(beta, d0, w) for w in (0.05, 0.10, 0.15, 0.20, 0.25, 0.30, 0.35)]
counter = compare_clipped(150.0, 1.0, 0.1)
assert counter[1] - counter[0] > 0.05
sigma_limit = (-3 + np.sqrt(9 + 4*beta*d0))/(2*beta)
assert abs((d0 - beta*sigma_limit**2)/sigma_limit - 3) < 1e-9


# Skewed thickness distributions
def skewed_thickness(g):
    pdf = pearson3(g, loc=d0, scale=sigma).pdf
    return flat_equivalent(average(transmission, d0, sigma, density=pdf))


half_difference = (skewed_thickness(0.1) - skewed_thickness(-0.1))/2
assert abs(half_difference/(2/3*kappa**2*sigma**3*0.1) - 1) < 0.01
d_skew_plus, d_skew_minus = skewed_thickness(skew), skewed_thickness(-skew)

# Finite contact: spread of the mean over independent patches
patches = (contact_side/corr_length)**2
second = average(lambda d: transmission(d)**2, d0, sigma)
contact_spread = np.sqrt((second/mean_t**2 - 1)/patches)
assert abs(contact_spread/np.sqrt(np.expm1(4*kappa**2*sigma**2)/patches) - 1) < 1e-5

# Gaussian weights sampled at atomic-step thicknesses, all registries
step_results = []
for offset in np.linspace(0, atomic_step, 61):
    levels = offset + atomic_step*np.arange(0, 12)
    w = norm.pdf(levels, d0, sigma)
    step_results.append(flat_equivalent(np.sum(w*transmission(levels))/np.sum(w)))
step_error = max(abs(np.array(step_results) - d_eff))
assert step_error < 0.005

# Other barrier models: effective thickness defined by the model's own T(d)
film = np.linspace(0.0025, 3.0, 1200)


def model_shift(t_film):
    mean = trapezoid(t_film*norm.pdf(film, d0, sigma), film)
    use = film > 0.3
    return d0 - np.interp(-np.log(mean), -np.log(t_film[use]), film[use])


shift_matched = model_shift(matched_transmission(film))
assert abs(shift_matched - shift) < 1e-4
frac = (np.arange(2000) + 0.5)/2000
image_scale = const.e/(16*np.pi*const.epsilon_0*eps_optical)*1e9
image_shape = digamma(frac) + digamma(1 - frac) + 2*np.euler_gamma
local_barrier = np.maximum(barrier + image_scale*image_shape/film[:, None], 0)
t_image = np.exp(-2*film*wave_number(mass_ox, local_barrier).mean(axis=1))
shift_image = model_shift(t_image)
image_gain = np.exp(np.interp(d0, film, np.log(t_image)))/transmission(d0)
assert abs(shift_image/shift - 1) < 0.15
kappa_tilt = quad(lambda x: wave_number(mass_ox, barrier - bias*x), 0, 1)[0]

# Thermal energy, transverse momentum, lateral spread
kT = const.k*temperature/const.e
thermal_gain = np.exp(2*d0*(kappa - wave_number(mass_ox, barrier - kT)))
k_valley = valley_fraction*2*np.pi/si_lattice
kappa_valley = np.hypot(kappa, k_valley)
valley_ratio = average(lambda d: np.exp(-2*kappa_valley*d), d0, sigma)/mean_t
lateral = np.sqrt(d0/kappa)
lateral_exponent = 2*d0*(np.hypot(kappa, 1/lateral) - kappa)
assert abs(lateral_exponent - 1) < 0.05

# Tunnel resistivity for free-electron supply and unit transmission prefactor,
# Fermi level at band edge; series resistivity of the silicon
supply = quad(lambda x: 1/(1 + np.exp(x)), 0, 60)[0]
assert abs(supply - np.log(2)) < 1e-8
richardson = 4*np.pi*const.m_e*const.e*const.k**2/const.h**3
conductance_cm2 = richardson*temperature*const.e/const.k*supply*1e-4
rho_contact = 1/(conductance_cm2*mean_t)
rho_thin = 1/(conductance_cm2*transmission(d_star - 3*sigma))
rho_series = rho_si_ohm_cm*corr_length*1e-7
assert rho_series < 0.01*rho_thin
field_mean, field_star = bias/d0*10, bias/d_star*10
field_thin = bias/(d_star - 3*sigma)*10
assert field_thin < breakdown_MV_cm

print(f"Inputs: barrier {barrier} eV, oxide mass {mass_ox} m_e, temperature {temperature:.0f} K")
print(f"Inputs: mean thickness {d0} nm, roughness {sigma} nm, bias {bias} V")
print(f"Inputs: correlation length {corr_length} nm, contact side {contact_side} nm")
print(f"Inputs: metal electron {energy_metal} eV, mass {mass_metal} m_e")
print(f"Inputs: silicon electron {energy_si} eV, mass {mass_si} m_e")
print(f"Relative roughness sigma/d0: {sigma/d0:.3f}")
print(f"Amplitude decay constant kappa: {kappa:.4f} 1/nm")
print(f"Transmission decay constant beta = 2 kappa: {beta:.4f} 1/nm")
print(f"Slope of -ln T from wave matching: {matched_slope:.4f} 1/nm")
print(f"beta*sigma: {beta*sigma:.4f}")
print(f"Thickness shift kappa*sigma^2: {shift:.4f} nm")
print(f"Effective thickness, formula: {d_eff:.4f} nm")
print(f"Effective thickness, quadrature with d >= 0: {d_numeric:.4f} nm")
print(f"Flat-film exponential at d0: {transmission(d0):.3e}")
print(f"Averaged exponential: {mean_t:.3e}")
print(f"Enhancement by roughness: {enhancement:.3f}")
print(f"Current-weighted mean thickness d*: {d_star:.4f} nm")
print(f"Area fraction carrying half the current: {100*area_half:.2f} %")
print("Roughness nm | formula d_eff nm | clipped d_eff nm | s")
for row in table:
    print(f"  {row[0]:.2f} | {row[1]:.4f} | {row[2]:.4f} | {row[3]:.2f}")
print(f"Roughness at which s = 3: {sigma_limit:.3f} nm")
print("Counterexample inputs: beta*d0 = 150, sigma/d0 = 0.1")
print(f"  d_eff/d0 formula {counter[0]:.3f}, clipped {counter[1]:.3f}, s {counter[2]:.2f}")
print(f"Matching prefactor T/exp(-2 kappa d0): {prefactor:.3f}")
print(f"Shift with wave-matched T(d): {shift_matched:.4f} nm")
print(f"Image force (optical permittivity {eps_optical}): shift {shift_image:.4f} nm")
print(f"Image force: gain in T at d0, semiclassical estimate: {image_gain:.2f}")
print(f"Bias tilt: relative change of kappa: {100*(kappa_tilt/kappa-1):.2f} %")
print(f"Gain in the exponential alone at d0 for energy kT = {kT:.4f} eV: {thermal_gain:.3f}")
print(f"Valley transverse wave number: {k_valley:.2f} 1/nm (lattice {si_lattice} nm)")
print(f"Averaged exponential (parabolic oxide band), transverse valley over normal valley: {valley_ratio:.1e}")
print(f"d_eff at skewness +{skew}: {d_skew_plus:.4f} nm; at -{skew}: {d_skew_minus:.4f} nm")
print(f"Gaussian weights sampled at atomic steps of {atomic_step} nm: largest change of d_eff: {step_error:.4f} nm")
print(f"Independent patches: {patches:.0f}; spread of mean: {100*contact_spread:.2f} %")
print(f"Lateral tunnelling spread sqrt(d0/kappa): {lateral:.3f} nm")
print(f"Contact resistivity, free-electron supply and unit prefactor: {rho_contact:.1e} ohm cm2")
print(f"Tunnel resistivity at d* - 3 sigma: {rho_thin:.1e} ohm cm2")
print(f"Silicon series term ({rho_si_ohm_cm} ohm cm): {rho_series:.1e} ohm cm2")
print(f"Field if the oxide takes the whole bias: at d0 {field_mean:.2f}, at d* {field_star:.2f} MV/cm")
print(f"Field at d* - 3 sigma if the oxide takes the whole bias: {field_thin:.2f} MV/cm; rough breakdown {breakdown_MV_cm} MV/cm")
print(f"Current share of spots below {gap_thickness} nm: {100*thin_current:.3f} %")
print("success")
```

Printed output:

```
Inputs: barrier 3.1 eV, oxide mass 0.4 m_e, temperature 300 K
Inputs: mean thickness 1.5 nm, roughness 0.15 nm, bias 0.1 V
Inputs: correlation length 10.0 nm, contact side 1000.0 nm
Inputs: metal electron 10.0 eV, mass 1.0 m_e
Inputs: silicon electron 0.026 eV, mass 0.9 m_e
Relative roughness sigma/d0: 0.100
Amplitude decay constant kappa: 5.7049 1/nm
Transmission decay constant beta = 2 kappa: 11.4098 1/nm
Slope of -ln T from wave matching: 11.4098 1/nm
beta*sigma: 1.7115
Thickness shift kappa*sigma^2: 0.1284 nm
Effective thickness, formula: 1.3716 nm
Effective thickness, quadrature with d >= 0: 1.3716 nm
Flat-film exponential at d0: 3.691e-08
Averaged exponential: 1.597e-07
Enhancement by roughness: 4.326
Current-weighted mean thickness d*: 1.2433 nm
Area fraction carrying half the current: 4.35 %
Roughness nm | formula d_eff nm | clipped d_eff nm | s
  0.05 | 1.4857 | 1.4857 | 29.43
  0.10 | 1.4430 | 1.4430 | 13.86
  0.15 | 1.3716 | 1.3716 | 8.29
  0.20 | 1.2718 | 1.2718 | 5.22
  0.25 | 1.1434 | 1.1435 | 3.15
  0.30 | 0.9866 | 0.9897 | 1.58
  0.35 | 0.8011 | 0.8324 | 0.29
Roughness at which s = 3: 0.254 nm
Counterexample inputs: beta*d0 = 150, sigma/d0 = 0.1
  d_eff/d0 formula 0.250, clipped 0.348, s -5.00
Matching prefactor T/exp(-2 kappa d0): 0.483
Shift with wave-matched T(d): 0.1284 nm
Image force (optical permittivity 2.15): shift 0.1226 nm
Image force: gain in T at d0, semiclassical estimate: 23.49
Bias tilt: relative change of kappa: -0.81 %
Gain in the exponential alone at d0 for energy kT = 0.0259 eV: 1.074
Valley transverse wave number: 9.84 1/nm (lattice 0.543 nm)
Averaged exponential (parabolic oxide band), transverse valley over normal valley: 3.2e-06
d_eff at skewness +0.3: 1.3901 nm; at -0.3: 1.3443 nm
Gaussian weights sampled at atomic steps of 0.3 nm: largest change of d_eff: 0.0011 nm
Independent patches: 10000; spread of mean: 4.21 %
Lateral tunnelling spread sqrt(d0/kappa): 0.513 nm
Contact resistivity, free-electron supply and unit prefactor: 2.2e-02 ohm cm2
Tunnel resistivity at d* - 3 sigma: 2.9e-05 ohm cm2
Silicon series term (0.002 ohm cm): 2.0e-09 ohm cm2
Field if the oxide takes the whole bias: at d0 0.67, at d* 0.80 MV/cm
Field at d* - 3 sigma if the oxide takes the whole bias: 1.26 MV/cm; rough breakdown 10.0 MV/cm
Current share of spots below 0.7 nm: 0.015 %
success
```
